# Direction-averaged Poole–Frenkel emission from a trap in a gate dielectric

A trap in an insulating film is neutral when it holds an electron and has charge \(+e\) when empty. An escaping electron is therefore attracted back by a Coulomb force, and an applied field lowers the barrier in some directions. We seek the field dependence of the emission rate when all launch directions count.

Let \(F>0\) be the magnitude of the field and \(\theta\) the angle from the electric force on the electron. Directions with \(\theta<90^\circ\) are downstream, the others upstream. Write

\[
A=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r},\qquad
\gamma=\frac{2\sqrt{A\,eF}}{kT}=\frac{1}{kT}\sqrt{\frac{e^3F}{\pi\varepsilon_0\varepsilon_r}} .
\]

The trap is isolated in an unbounded, isotropic dielectric. Electrons leave along straight rays, with equal weight per solid angle. Emission is classical and thermally activated, with a prefactor independent of field and direction. The barrier lowering stays smaller than the trap depth \(E_t\).

## (a) How does the barrier depend on direction?

**Solution.** With the zero of energy at the conduction-band edge far from the trap at zero field, the potential energy is

\[
V(r,\theta)=-\frac{A}{r}-eFr\cos\theta .
\]

The second term is negative downstream, because the field does positive work on the electron there. At fixed \(\theta\),

\[
\frac{\partial V}{\partial r}=\frac{A}{r^2}-eF\cos\theta,\qquad
\frac{\partial^2V}{\partial r^2}=-\frac{2A}{r^3}<0 .
\]

For \(\cos\theta>0\) the first derivative vanishes at one radius, and the negative second derivative makes it a maximum:

\[
r_m(\theta)=\sqrt{\frac{A}{eF\cos\theta}} .
\]

There \(A/r_m=\sqrt{A\,eF\cos\theta}\), and \(eFr_m\cos\theta\) has the same value. Both terms of \(V\) are negative, so

\[
V(r_m,\theta)=-2\sqrt{A\,eF\cos\theta}.
\]

At zero field the electron must reach \(V=0\). The barrier is thus lowered by

\[
\Delta(\theta)=2\sqrt{A\,eF\cos\theta}=\gamma kT\sqrt{\cos\theta}.
\]

At exactly \(90^\circ\) the field term vanishes and the barrier is that at zero field. For \(\cos\theta<0\) and \(F>0\), \(\partial V/\partial r\) is positive at every \(r\). The potential rises without limit and has no maximum, so the ray itself defines no escape barrier. Here the model needs a prescription: upstream directions keep their zero-field rate, \(\Delta=0\). This joins the downstream result continuously at \(90^\circ\), but it is an assumption and does not follow from the potential.

## (b) What is the emission rate averaged over the sphere?

**Solution.** With prefactor \(\nu\), the rate for a given direction is \(\nu\exp[-(E_t-\Delta)/kT]\). Dividing by the zero-field rate \(\nu\exp(-E_t/kT)\) removes both \(\nu\) and \(E_t\) and leaves \(\exp(\Delta/kT)\). Let \(H\) be its average over solid angle:

\[
H=\frac{1}{4\pi}\int_0^{2\pi}\!d\varphi\int_0^\pi\! e^{\Delta(\theta)/kT}\sin\theta\,d\theta .
\]

The integrand does not depend on \(\varphi\), so that integral gives \(2\pi\). Splitting the sphere at \(90^\circ\),

\[
H=\frac12\int_0^{\pi/2}e^{\gamma\sqrt{\cos\theta}}\sin\theta\,d\theta
+\frac12\int_{\pi/2}^{\pi}\sin\theta\,d\theta .
\]

The second term equals \(1/2\). In the first put \(s=\sqrt{\cos\theta}\). Then \(\cos\theta=s^2\) and \(\sin\theta\,d\theta=-2s\,ds\), while \(s\) runs from 1 to 0. Reversing the limits absorbs the minus sign, and the factor 2 cancels the \(1/2\):

\[
H=\frac12+\int_0^1s\,e^{\gamma s}\,ds .
\]

Integration by parts gives

\[
\int_0^1s\,e^{\gamma s}ds
=\left[\frac{s\,e^{\gamma s}}{\gamma}\right]_0^1-\frac1\gamma\int_0^1e^{\gamma s}ds
=\frac{e^\gamma}{\gamma}-\frac{e^\gamma-1}{\gamma^2}.
\]

Over the common denominator \(\gamma^2\), this becomes Hartke's formula:

\[
\boxed{H(\gamma)=\frac{1+(\gamma-1)e^\gamma}{\gamma^2}+\frac12 }
\]

If every electron left along the force, the factor would be \(e^\gamma\), the one-dimensional Poole–Frenkel result.

## (c) Does the enhancement tend to one at zero field?

**Solution.** The denominator \(\gamma^2\) vanishes, so the numerator must be expanded. In \((\gamma-1)e^\gamma\), the coefficient of \(\gamma^m\) for \(m\ge1\) is

\[
\frac1{(m-1)!}-\frac1{m!}=\frac{m-1}{m!}.
\]

This is zero for \(m=1\). The constant term is \(-1\), which cancels the \(+1\) in the numerator. The expansion therefore starts at \(\gamma^2\). Dividing by \(\gamma^2\) and setting \(m=n+2\),

\[
\frac{1+(\gamma-1)e^\gamma}{\gamma^2}
=\sum_{n=0}^{\infty}\frac{n+1}{(n+2)!}\gamma^n
=\sum_{n=0}^{\infty}\frac{\gamma^n}{n!\,(n+2)} .
\]

The \(n=0\) term is \(1/2\). Adding the upstream half,

\[
H=1+\frac{\gamma}{3}+\frac{\gamma^2}{8}+O(\gamma^3),\qquad
\lim_{F\to0}H=1 .
\]

Each hemisphere supplies one half of the limit. Had upstream emission been discarded, the limit would have been \(1/2\), in conflict with the normalization to the zero-field rate.

Because \(\gamma\propto\sqrt F\), the first correction grows as \(\sqrt F\). The enhancement is continuous at \(F=0\), but its slope with respect to \(F\) diverges there. This is a property of the present model. Onsager's theory of diffusion-controlled escape gives \(1+\gamma^2/8+\dots\), which starts linearly in \(F\).

## (d) What happens at high field, and how does it affect a measured slope?

**Solution.** For \(\gamma\gg1\) the exponential term dominates:

\[
H\simeq\frac{\gamma-1}{\gamma^2}e^\gamma\simeq\frac{e^\gamma}{\gamma}.
\]

The exponent is that of the easiest direction. The factor \(1/\gamma\) arises because fewer directions share this low barrier as the field rises.

Suppose the logarithm of the emission rate is plotted against \(\sqrt F\) at fixed temperature. Since \(\gamma\propto\sqrt F\), the local slope is that of the one-dimensional law multiplied by

\[
\sigma=\frac{d\ln H}{d\gamma}=\frac1H\frac{dH}{d\gamma}.
\]

The derivative of \((\gamma-1)e^\gamma\) is \(\gamma e^\gamma\). The quotient rule then gives

\[
\frac{dH}{d\gamma}
=\frac{e^\gamma}{\gamma}-\frac{2[1+(\gamma-1)e^\gamma]}{\gamma^3}
=\frac{(\gamma^2-2\gamma+2)e^\gamma-2}{\gamma^3}.
\]

Differentiating the integral form instead gives \(dH/d\gamma=\int_0^1s^2e^{\gamma s}ds\). Since \(s^2\le s\) on this interval, \(dH/d\gamma<H\), and hence \(\sigma<1\).

The one-dimensional slope is proportional to \(\varepsilon_r^{-1/2}\). Reading three-dimensional data with the one-dimensional law therefore yields an apparent permittivity

\[
\varepsilon_{\rm app}=\frac{\varepsilon_r}{\sigma^2}>\varepsilon_r .
\]

This concerns the emission rate. A measured current may have a further field dependence from transport or trap filling.

## (e) Could curved paths give a larger enhancement?

**Solution.** The ray maxima are not all stationary points of the full potential. The tangential derivative is

\[
\frac1r\frac{\partial V}{\partial\theta}=eF\sin\theta ,
\]

which is nonzero for \(0<\theta<90^\circ\). Only the maximum at \(\theta=0\) is a true saddle. Elsewhere the field bends the electron towards the force direction, an effect absent from the straight-ray model.

A bound follows from the surface formed by the ray maxima. With \(r_0=r_m(0)\), its coordinates along and across the force are

\[
z=r_0\sqrt{\cos\theta},\qquad
\rho=r_0\frac{\sin\theta}{\sqrt{\cos\theta}} .
\]

As \(\theta\) goes from 0 to \(90^\circ\), \(\rho\) increases from zero to infinity. The surface thus covers every lateral position and separates the trap from the far downstream region. Any path from one to the other must cross it. On it \(V=-2\sqrt{A\,eF\cos\theta}\), whose lowest value is the saddle energy.

No classical path, curved or straight, can therefore have a lowering above \(2\sqrt{A\,eF}\). If the prefactor is unchanged, the enhancement cannot exceed \(e^\gamma\). The bound says nothing about changes in the prefactor, for example through scattering back into the trap.

Below this bound, collision-free curved paths raise the enhancement. For collision-free motion the problem separates in the coordinates \(\xi=r+z\) and \(\eta=r-z\). An electron launched radially from the trap at angle \(\theta\) with energy \(E\) escapes if \(E/2+A\cos^2(\theta/2)/\xi+eF\xi/4>0\) for all \(\xi>0\). The minimum over \(\xi\) gives a lowering \(\gamma kT\cos(\theta/2)\) for every launch angle, upstream included. Averaging with \(u=\cos(\theta/2)\) gives \(2\int_0^1u\,e^{\gamma u}du=2[1+(\gamma-1)e^\gamma]/\gamma^2\). This is twice the downstream part of Hartke's formula, and it also tends to one at zero field.

## (f) Evaluate the result for a thick HfO₂ gate dielectric.

Take a 20 nm film, such as might serve in a power transistor, at \(150\,^\circ\mathrm C\) and 0.3 MV/cm, with the trap at mid-film. Rough parameters are an optical permittivity of 4 and a trap depth of 1.2 eV. That this trap is positive when empty is an assumption of the example. A trap that is neutral when empty exerts no Coulomb attraction on the escaping electron, and the formula does not apply to it.

**Solution.** The field is 0.030 V/nm, or 0.60 V across the film. With \(A=0.360\) eV nm and \(kT=0.03646\) eV,

\[
r_0=\sqrt{\frac{0.360}{0.030}}=3.46\ \mathrm{nm},\qquad
\Delta(0)=2\sqrt{0.360\times0.030}=0.208\ \mathrm{eV},
\]

\[
\gamma=\frac{0.2078}{0.03646}=5.70,\qquad e^\gamma=299 .
\]

The average is

\[
H=\frac{1+4.70\times299}{5.70^2}+0.5\simeq43.3+0.5=43.8 .
\]

At \(60^\circ\) the lowering is still 0.147 eV, but the rate factor has dropped from 299 to 56. This fall-off puts the downstream average a factor 3.45 below the one-dimensional value. The unlowered upstream half costs a further factor 1.98, for a total of 6.8. The upstream prescription supplies only 1.1% of the emission here, although it supplies half at zero field. This small share belongs to the straight-ray model. With the collision-free curved paths of part (e) the enhancement is 86.5, and upstream launches supply 12% of it. In the opposite, diffusion-controlled limit mentioned in part (c), Onsager's full result \(2I_1(\gamma)/\gamma\), with \(I_1\) the modified Bessel function, gives 16.3.

The slope factor is \(\sigma=0.851\). A local one-dimensional reading would give \(\varepsilon_{\rm app}=4/0.851^2\simeq5.5\) instead of 4.

With temperature and material parameters held fixed, the field dependence is:

| \(F\) (MV/cm) | \(\gamma\) | \(e^\gamma\) | \(H\) |
|---:|---:|---:|---:|
| 0.001 | 0.33 | 1.39 | 1.12 |
| 0.01 | 1.04 | 2.83 | 1.53 |
| 0.1 | 3.29 | 26.9 | 6.28 |
| 0.3 | 5.70 | 299 | 43.8 |
| 1.0 | 10.4 | 33 100 | 2870 |

The approach to one is slow, as the \(\sqrt F\) law requires. The limit also belongs to an unbounded dielectric. The saddle reaches the electrode, 10 nm from the trap, when \(eF=A/(10\ \mathrm{nm})^2=0.0036\) eV/nm, or 0.036 MV/cm. The first two rows therefore do not describe this film. In the other rows \(H\) is the ratio to the zero-field rate of an unbounded dielectric. Cutting the bare Coulomb potential at the electrode already lowers the film's zero-field barrier along the normal by \(A/(10\ \mathrm{nm})=0.036\) eV, about \(kT\). With the image charges of two metal electrodes this lowering is 0.065 eV, or \(1.8kT\), while at 0.3 MV/cm the images change the lowering only from 0.208 to 0.209 eV. At 0.1 MV/cm they change it from 0.120 to 0.126 eV, which raises the rate along the normal by 17%.

## (g) Which neglected effects matter most in this example?

**Solution.** At the trap density assumed below, a full response of the lattice would be the largest of the effects estimated here. The optical permittivity assumes that the ions do not follow the escaping electron. If they followed fully, a rough static permittivity of 20 would apply. At the same field and temperature this gives \(\gamma=2.55\) and \(H=3.7\), about twelve times less. For an effective mass \(m=0.2m_e\), the time \(r_0/\sqrt{kT/m}\) is 19 fs, against 83 fs for one period of a 0.05 eV phonon. The relevant measure is the phonon angular frequency times this time, \(2\pi\times19.3/82.7\simeq1.5\), which is not small. Classical flight times from the trap to the saddle, 8 to 16 fs for excess energies from \(kT\) down to \(0.1kT\), give 0.6 to 1.2. The lattice therefore responds in part, and neither permittivity applies cleanly. A crude single-mode estimate replaces \(A\) by \(A_s+(A-A_s)\cos\phi\), with \(A_s\) the static value and \(\phi\) the phase just found. For \(\phi\) from 0.6 to 1.2 it reduces \(H\) by a factor of 1.4 to 4. This is comparable to the factors 2.0 and 2.7 that separate \(H\) from the collision-free and diffusion-controlled limits of part (f).

Tunnelling adds emission below the barrier top. Its size can be estimated ray by ray, with \(F\) replaced by \(F\cos\theta\). Below the top, the transmission at energy \(E\) is taken as

\[
P(E)=\frac1{1+e^{2S(E)}},\qquad
S(E)=\frac1\hbar\int_{r_1}^{r_2}\sqrt{2m[V(r)-E]}\,dr ,
\]

where \(r_1,r_2\) are the classical turning points. Above the top, the barrier is treated as an inverted parabola, with \(2S=-2\pi(E-E_{\rm top})/\hbar\omega\) and \(\omega=\sqrt{2A/(mr_m^3)}\). Each downstream rate factor is then multiplied by

\[
\kappa=\int_{-E_t}^{\infty}P(E)\,e^{-(E-E_{\rm top})/kT}\,\frac{dE}{kT}.
\]

Classically \(P\) is 0 below the top and 1 above it, so \(\kappa=1\). Gauss–Legendre quadrature over position, energy and angle gives an enhancement of 50 instead of 43.8, an increase of 14%. At 300 K and the same field, the estimate rises from 338 to 457, or 35%. At \(150\,^\circ\mathrm C\) and 1 MV/cm it rises from about 2870 to 8600. The classical formula then misses a factor of three within this estimate. The estimate is one-sided. It omits the quantised transverse motion at the saddle, whose two modes of quantum \(\hbar\omega/\sqrt2\) reduce a harmonic saddle rate by a factor 0.82 at 0.3 MV/cm and 0.32 at 1 MV/cm. It also assumes a continuum of levels below the top, although the hydrogenic ground state, at \(-0.17\) eV, lies above the saddle at \(-0.21\) eV. The thermal wavelength, 8 nm at \(150\,^\circ\mathrm C\), exceeds \(r_0\), so the net quantum correction is uncertain even in sign.

Neighbouring charged traps also alter the barrier. For a rough density of \(10^{17}\ \mathrm{cm^{-3}}\), the typical spacing is \(d=n^{-1/3}=21.5\) nm. If both charges were screened optically, each would contribute \(-A/(d/2)\) midway, and the barrier top would lie at \(-4A/d=-0.067\) eV, or \(-1.8kT\), even at zero field. A neighbour that has long been empty is screened by the static permittivity, which raises the top to \(-0.035\) eV, or \(-1.0kT\). The neighbour also lowers the trap level by its potential at distance \(d\), so the zero-field barrier towards it drops by \(1.4kT\) and \(0.9kT\) in the two cases. At 0.3 MV/cm a neighbour directly downstream at distance \(d\) changes the rate on that ray by less than 10%, but that distance lies beyond the electrode. For randomly placed traps the nearest neighbour of a mid-film trap is on average 13 nm away, and within 10 nm for one trap in three. A neighbour 10 nm downstream raises the rate on that ray by 61% with optical and 11% with static screening. At \(10^{19}\ \mathrm{cm^{-3}}\), with static screening, the zero-field barrier drops by \(4.0kT\) while the rate at 0.3 MV/cm rises 2.2 times, so the enhancement on that ray falls from 299 to 11.5. If uncompensated, such a density also gives, with the static permittivity, a space-charge field of 0.9 MV/cm at the film edges, three times the applied field. At the distance \(r_0\) downstream of mid-film it is 0.3 MV/cm and opposes the applied force, which the value 11.5 leaves out. Both the emission rate and its zero-field reference then depend on the trap arrangement. Rays far from the force direction are most exposed: at \(85^\circ\) the isolated-trap maximum lies 11.7 nm out, beyond half the spacing.

Set beside real gate stacks, 20 nm is thick and 0.3 MV/cm is low: logic transistors use films of a few nanometres, often at fields above 1 MV/cm. The example field is 0.075 of a rough 4 MV/cm breakdown field. The lowering would equal the trap depth only at 10 MV/cm, so breakdown intervenes before that limit of the formula. In thin films at high field, tunnelling and nearby electrodes undermine the model. The factor of three found above at 1 MV/cm holds for the 20 nm film. If the barrier ends at an electrode with empty states, the same estimate for a mid-film trap gives a factor of about 40 for 10 nm and about \(10^6\) for 5 nm, where tunnelling from the trap level to the electrode replaces thermal emission. These factors depend strongly on the rough inputs. For masses from \(0.3m_e\) to \(0.1m_e\) they range from 2 to 14 for 20 nm, from 3 to 8500 for 10 nm and from \(10^5\) to \(10^7\) for 5 nm. For depths from 1.0 to 1.4 eV the 10 nm factor ranges from 7 to 650. Electrode image charges are not included in the estimates of this part. For the thick film, the uncertain lattice response makes \(H\simeq44\) a result of the optical-permittivity model, with 3.7 as its static-permittivity counterpart.
